# Hicks–Dresselhaus confinement scaling of the power factor

Squeeze a conductor from a bulk crystal to a film, then to a wire. How does the best attainable thermoelectric power factor $P=S^2\sigma$ change with the width $L$? The derivation below answers this for one parabolic subband. At each **Predict** prompt, cover the text that follows and commit to an answer first.

## 1. Premises and conventions

1. Electrons move freely in $D=1$, 2 or 3 dimensions. In the other $3-D$ directions they are confined to a width $L$.
2. One subband is occupied. Its energy above the subband edge is $E=\hbar^2k^2/2m^*$, with an isotropic mass $m^*$ and twofold spin degeneracy.
3. The relaxation time $\tau$ depends neither on energy nor on $D$ or $L$.
4. The conductor is in a steady state, and its response to small gradients along $x$ is linear.
5. Densities and conductivities refer to the volume of the conductor itself. Dividing a $D$-dimensional density by $L^{3-D}$ gives the density per volume.
6. Shapes are compared at equal $m^*$, $\tau$, temperature $T$ and lattice thermal conductivity $\kappa_l$.

The charge of an electron is $-e$ with $e>0$, and $k_B$ is Boltzmann's constant. The chemical potential measured from the subband edge is $\eta k_BT$, and $x_E=E/k_BT$ is the reduced energy. The thermal wavelength is

$$\Lambda=\frac{h}{\sqrt{2\pi m^*k_BT}} .$$

The normalised Fermi–Dirac integral, for $\nu>-1$, is

$$F_\nu(\eta)=\frac{1}{\Gamma(\nu+1)}\int_0^\infty\frac{x^\nu\,dx}{1+e^{x-\eta}} .$$

## 2. Counting the carriers

**Predict:** which power of $\Lambda$ must appear in a density per $D$-dimensional volume?

A ball of radius $k$ in $D$ dimensions has the volume $\pi^{D/2}k^D/\Gamma(D/2+1)$. Each spin direction has $(2\pi)^{-D}$ states per unit of $k$-space and real-space volume. With $k^2=2m^*E/\hbar^2$, the number of states below $E$ is therefore

$$N(E)=\frac{2}{\Gamma(D/2+1)}\left(\frac{2\pi m^*E}{h^2}\right)^{D/2}
=\frac{2}{\Lambda^D}\,\frac{x_E^{D/2}}{\Gamma(D/2+1)} .$$

The power is $\Lambda^{-D}$. Differentiating, and using $\Gamma(D/2+1)=(D/2)\Gamma(D/2)$, gives the states in an interval:

$$dN=\frac{2}{\Lambda^D}\,\frac{x_E^{D/2-1}}{\Gamma(D/2)}\,dx_E .$$

Weight this with the Fermi function $f_0=1/(1+e^{x_E-\eta})$, integrate, and divide by $L^{3-D}$:

$$\boxed{\,n=\frac{2}{L^{3-D}\Lambda^D}\,F_{D/2-1}(\eta)\,}$$

## 3. From the Boltzmann equation to three integrals

Let $\varepsilon$ be the total energy, including the position-dependent subband edge, and let $\mu$ be the electrochemical potential. Along a collisionless trajectory $\varepsilon$ is constant, so $f_0$ changes through $\mu(x)$ and $T(x)$. In the relaxation-time approximation the linear correction is

$$f_1=-\tau v_x\left(-\frac{\partial f_0}{\partial\varepsilon}\right)
\left[\frac{d\mu}{dx}+\frac{\varepsilon-\mu}{T}\frac{dT}{dx}\right].$$

Both currents are sums over $v_xf_1$, so they contain $v_x^2$. Averaged over a surface of constant energy, isotropy gives $v_x^2\to v^2/D=2E/(m^*D)$. Define

$$K_r=\frac{1}{L^{3-D}}\int dN\,\tau\,\frac{2E}{m^*D}\,(\varepsilon-\mu)^r\left(-\frac{\partial f_0}{\partial\varepsilon}\right),\qquad r=0,1,2 .$$

The electric current density is $-e$ times the particle current density:

$$j=eK_0\frac{d\mu}{dx}+\frac{e}{T}K_1\frac{dT}{dx}.$$

The measured field $\mathcal E$ obeys $d\mu/dx=e\mathcal E$. At uniform temperature this gives $\sigma=e^2K_0$. At zero current, with $S$ defined by $\mathcal E=S\,dT/dx$, it gives

$$S=-\frac{K_1}{eTK_0}.$$

**Predict:** can $K_1$ change sign as the doping changes?

The factor $-\partial f_0/\partial\varepsilon$ is symmetric about $\mu$. The product of the density of states and $E$ grows as $E^{D/2}$ and vanishes below the edge. Energies above $\mu$ therefore outweigh their mirror images below it, so $K_1>0$ and $S<0$ at every $\eta$.

## 4. Evaluating the integrals

Insert $dN$ and write $w(x)=-df_0/dx=1/[4\cosh^2((x-\eta)/2)]$. The factor $2/D$ turns $1/\Gamma(D/2)$ into $1/\Gamma(D/2+1)$, so that

$$K_r=\frac{2\tau\,(k_BT)^r}{m^*L^{3-D}\Lambda^D}\,J_r,\qquad
J_r=\frac{1}{\Gamma(D/2+1)}\int_0^\infty x^{D/2}(x-\eta)^r\,w(x)\,dx .$$

For $a>0$, integration by parts has vanishing boundary terms:

$$\int_0^\infty x^a w\,dx=a\int_0^\infty x^{a-1}f_0\,dx=\Gamma(a+1)\,F_{a-1}(\eta).$$

**Predict:** what is $J_0$, and what does it say about $\sigma$?

Setting $a=D/2$ gives $J_0=F_{D/2-1}$, the same function as in $n$. Hence

$$\sigma=\frac{ne^2\tau}{m^*}$$

in every dimension. The choice $a=D/2+1$ supplies the first moment. Dividing by $J_0$ gives the reduced Seebeck coefficient $s_D=J_1/J_0$:

$$\boxed{\,|S|=\frac{k_B}{e}\,s_D(\eta),\qquad
s_D=\left(\frac D2+1\right)\frac{F_{D/2}(\eta)}{F_{D/2-1}(\eta)}-\eta\,}$$

At fixed $\eta$, the width $L$ has dropped out of $S$.

## 5. The power factor separates

**Predict:** if $S$ does not contain $L$ at fixed $\eta$, where does the benefit of confinement enter?

It enters through the carrier density per volume, and thus through $\sigma$. Multiplying the results gives

$$P=S^2\sigma=\frac{k_B^2\tau}{m^*}\,\frac{2}{L^{3-D}\Lambda^D}\,F_{D/2-1}\,s_D^2 .$$

Since $L^{-(3-D)}\Lambda^{-D}=\Lambda^{-3}(\Lambda/L)^{3-D}$, this becomes

$$P=P_0\left(\frac{\Lambda}{L}\right)^{3-D}p_D(\eta),\qquad
P_0=\frac{2k_B^2\tau}{m^*\Lambda^3},\qquad p_D=F_{D/2-1}\,s_D^2 .$$

For a given $D$, the width $L$ sits in the factor $(\Lambda/L)^{3-D}$ and the doping variable $\eta$ in the factor $p_D(\eta)$.

## 6. Optimising the doping

First check that an optimum exists. For $\eta\to-\infty$ every $F_\nu$ tends to $e^\eta$, so

$$p_D\to e^\eta(D/2+1-\eta)^2\to0.$$

For $\eta\to+\infty$, expand $x^{D/2}$ about $x=\eta$. The weight $w$ has unit area, zero first moment and second moment $\pi^2/3$. The leading terms are

$$J_0\to\frac{\eta^{D/2}}{\Gamma(D/2+1)},\qquad
s_D\to\frac{\pi^2D}{6\eta},\qquad
p_D\to\left(\frac{\pi^2D}{6}\right)^2\frac{\eta^{D/2-2}}{\Gamma(D/2+1)} .$$

This vanishes for $D=1,2,3$. The continuous positive function $p_D$ therefore has a maximum $p_D^*$ at some finite $\eta_D^*$.

**Predict:** will the best $\eta$ shift when the wire is made thinner?

Differentiate. Integration by parts gives $F_{D/2}'=F_{D/2-1}$. With $u=F_{D/2-1}'/F_{D/2-1}$,

$$s_D'=\left(\frac D2+1\right)\left(1-u\frac{F_{D/2}}{F_{D/2-1}}\right)-1
=\frac D2-u\,(s_D+\eta).$$

The condition $p_D'/p_D=u+2s_D'/s_D=0$, multiplied by $s_D$, becomes

$$u\,(s_D+2\eta)=D .$$

Neither $L$, $m^*$, $T$ nor $\tau$ appears. The optimum $\eta_D^*$ is a pure number for each dimension, and thinning the wire leaves it in place. The optimum density does move: $n^*\propto L^{-(3-D)}$. Per unit of free length or area, the carrier number $n^*L^{3-D}=2F_{D/2-1}(\eta_D^*)/\Lambda^D$ stays fixed.

A numerical search for the maximum between $\eta=-3$ and $\eta=6$ gives:

| $D$ | $\eta_D^*$ | $s_D(\eta_D^*)$ | $p_D^*$ | $p_D^*/p_3^*$ |
|---|---|---|---|---|
| 1 (wire) | −0.366 | 2.16 | 2.22 | 0.274 |
| 2 (film) | 0.668 | 1.94 | 4.06 | 0.501 |
| 3 (bulk) | 2.47 | 1.51 | 8.10 | 1 |

The optimised power factor is therefore

$$\boxed{\,P_D^*=P_0\,p_D^*\left(\frac{\Lambda}{L}\right)^{3-D},\qquad
\frac{P_D^*}{P_3^*}=\frac{p_D^*}{p_3^*}\left(\frac{\Lambda}{L}\right)^{3-D}\,}$$

At fixed $m^*$, $T$ and $\tau$, halving $L$ doubles the optimum for a film and quadruples it for a wire. When $m^*$ or $T$ varies, the prefactor $P_0$ changes too, so the bracket alone no longer gives the full dependence.

## 7. Where does confinement start to win?

**Predict:** is $L=\Lambda$ thin enough to match the bulk?

It is not. At $L=\Lambda$ the bracket equals 1, while the last column of the table is below 1 for the film and the wire. Setting $P_D^*=P_3^*$ gives the crossover width

$$L_D^{\times}=\Lambda\left(\frac{p_D^*}{p_3^*}\right)^{1/(3-D)} ,$$

which is 0.523 $\Lambda$ for a wire and 0.501 $\Lambda$ for a film. Confinement raises the optimum when $L<L_D^\times$.

The one-subband premise can be expressed in the same ratio. For hard walls, each confined direction contributes $\hbar^2\pi^2j^2/(2m^*L^2)$ with $j=1,2,\dots$. Raising one quantum number from 1 to 2 costs

$$\Delta=\frac{3\pi^2\hbar^2}{2m^*L^2}=\frac{3\pi}{4}\left(\frac{\Lambda}{L}\right)^2k_BT,$$

because $\hbar^2/(m^*k_BT)=\Lambda^2/2\pi$. At the crossover width of a square wire, this spacing is 8.60 $k_BT$. Thinning the wire raises the power factor and widens the spacing together.

## 8. The figure of merit and the factor $B$

The figure of merit is $ZT=PT/(\kappa_e+\kappa_l)$, so the electronic thermal conductivity $\kappa_e$ is needed. The heat current density is

$$j_Q=-K_1\frac{d\mu}{dx}-\frac{K_2}{T}\frac{dT}{dx}.$$

At zero electric current, $d\mu/dx=-(K_1/K_0T)\,dT/dx$. Therefore

$$\kappa_e=\frac1T\left(K_2-\frac{K_1^2}{K_0}\right)
=\frac{2k_B^2T\tau}{m^*L^{3-D}\Lambda^D}\,F_{D/2-1}\,q_D ,$$

where $q_D=J_2/J_0-s_D^2$ is the variance of $x$ under the weight $x^{D/2}w$. A variance is unchanged by the shift $\eta$, so the integral formula of section 4 gives

$$q_D=\left(\frac D2+2\right)\left(\frac D2+1\right)\frac{F_{D/2+1}}{F_{D/2-1}}
-\left[\left(\frac D2+1\right)\frac{F_{D/2}}{F_{D/2-1}}\right]^2 .$$

**Predict:** which single combination of material and geometry is left in $ZT$?

Divide numerator and denominator by $\kappa_l$:

$$\boxed{\,ZT=\frac{B_D\,p_D}{1+B_D\,F_{D/2-1}\,q_D},\qquad
B_D=\frac{P_0T}{\kappa_l}\left(\frac{\Lambda}{L}\right)^{3-D}\,}$$

So $B_D/B_3=(\Lambda/L)^{3-D}$, without the numerical ratio that enters the power factor. At fixed $\eta$,

$$\frac{\partial(ZT)}{\partial B_D}=\frac{p_D}{(1+B_DF_{D/2-1}q_D)^2}>0 .$$

The maximum over $\eta$ rises as well. At a larger $B_D$, the old optimum $\eta$ already gives a larger $ZT$, and re-optimising cannot lower it. Within one dimension, a thinner conductor thus has a larger optimum $ZT$ under the stated premises. Between dimensions, $p_D$ and $q_D$ change too, so $B_D$ alone does not decide.

## 9. Numerical illustration: a silicon nanowire model

Consider a square wire of width 3 nm at 300 K. The model assumes one isotropic valley with $m^*=$ 0.25 electron masses and $\tau=$ 5 × 10⁻¹⁴ s, in the wire and in the bulk reference alike. Both are also assigned, as a model choice for $\kappa_l$, the compiled thermal conductivity of silicon, 130 W/(m K) (Ioffe Institute; temperature not stated). The results belong to this model.

**Predict:** will this wire beat its bulk reference? Compare $L$ with $L_1^\times$ before reading on.

1. **Lengths.** The thermal wavelength is $\Lambda=$ 8.61 nm, and the crossover width is $L_1^\times=$ 4.50 nm. The wire is thinner than that, so it wins.
2. **Subbands.** With hard walls, $\Delta=$ 19.4 $k_BT$. Two subbands lie at this height. At the optimum, their combined population relative to the lowest subband is $2F_{-1/2}(\eta_1^*-\Delta/k_BT)/F_{-1/2}(\eta_1^*)=$ 1.10 × 10⁻⁸. The one-subband premise is consistent with this spacing.
3. **Doping.** The optimum density is $n^*=$ 1.22 × 10¹⁹ cm⁻³, and the Seebeck coefficient there has the magnitude 1.86 × 10⁻⁴ V/K.
4. **Power factor.** The geometric factor is $(\Lambda/L)^2=$ 8.23. Multiplied by $p_1^*/p_3^*=$ 0.274, it gives an enhancement of 2.25. The power factor rises from 0.00106 W/(m K²) in the bulk model to 0.00240 W/(m K²) in the wire.
5. **Figure of merit.** The factor $B$ rises from 3.03 × 10⁻⁴ to 0.00249. With each shape at its own power-factor optimum, $ZT$ rises from 0.00245 to 0.00552.

The geometric gain in $B$ exceeds the gain in the power factor, because the optimised dimensionless function $p_D^*$ is smaller for the wire than for the bulk.